# A local orbital for semicore and valence levels in linear augmented waves: verification in Python

```python
# RESULT UNDER TEST: adding the Singh local orbital
#     chi = A*phi1 + B*phidot1 + phi2   (zero value and slope at the sphere radius S)
# to a radial LAPW basis gives semicore and valence p levels together. The valence
# error is of fourth order in its energy offset, the semicore error of second order;
# a further local orbital made from phidot2 makes the semicore error fourth order.
# phi1, phidot1: normalized radial solution at E1 and its energy derivative;
# phi2: normalized solution at E2. u = r*R is the reduced radial function.
# Hartree atomic units: hbar = m = e = 1. Angular momentum l = 1.
import numpy as np
from numpy.polynomial import chebyshev, legendre
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn

CHARGE, SCREEN, S, RC, N_ENV = 6.0, 2.0, 2.5, 5.0, 9
EV = constants.physical_constants["Hartree energy in eV"][0]


def r_times_v(r):
    """r*V(r) inside the sphere; V is zero outside and continuous at S."""
    return -CHARGE * (np.exp(-r / SCREEN) - r * np.exp(-S / SCREEN) / S)


# ---------- reference levels by direct shooting, no basis set ----------
def shoot(energy):
    """Return u(RC), norm integral up to S, norm integral up to RC."""
    def inside(r, y):
        return [y[1], 2 * (1 / r**2 + r_times_v(r) / r - energy) * y[0], y[0]**2]

    def outside(r, y):
        return [y[1], 2 * (1 / r**2 - energy) * y[0], y[0]**2]

    r0 = 1e-3
    slope = -(CHARGE / 2)
    start = [r0**2 * (1 + slope * r0), 2 * r0 + 3 * slope * r0**2, r0**5 / 5]
    opts = dict(method="DOP853", rtol=1e-11, atol=1e-17)
    at_s = solve_ivp(inside, (r0, S), start, **opts).y[:, -1]
    at_rc = solve_ivp(outside, (S, RC), at_s, **opts).y[:, -1]
    return at_rc[0], at_s[2], at_rc[2]


scan = np.arange(-4.6, 2.61, 0.2)   # the lowest p level lies above -CHARGE**2/8
ends = [shoot(e)[0] for e in scan]
exact = [brentq(lambda e: shoot(e)[0], scan[i], scan[i + 1], xtol=1e-12)
         for i in range(len(scan) - 1) if ends[i] * ends[i + 1] < 0][:3]
assert len(exact) == 3
e_semi, e_val = exact[0], exact[1]


def outside_fraction(energy):
    _, inner, total = shoot(energy)
    return 1 - inner / total


# ---------- Chebyshev grid in the sphere, Gauss grid outside ----------
NC = 36
x = np.cos(np.pi * np.arange(NC + 1) / NC)
c = np.ones(NC + 1)
c[0] = c[-1] = 2
c *= (-1.0)**np.arange(NC + 1)
D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(NC + 1))
D -= np.diag(D.sum(axis=1))
D *= 2 / S
r_in = S * (1 + x) / 2              # first point is S, last point is 0
moments = np.array([0.0 if k % 2 else 2 / (1 - k**2) for k in range(NC + 1)])
w_in = np.linalg.solve(chebyshev.chebvander(x, NC).T, moments) * S / 2
xg, wg = legendre.leggauss(40)
r_out = S + (RC - S) * (xg + 1) / 2
w_out = wg * (RC - S) / 2
r_all = np.concatenate([r_in, r_out])
w_all = np.concatenate([w_in, w_out])
r2v_all = np.concatenate([r_in * r_times_v(r_in), 0 * r_out])


def inner(f, g):
    """Overlap in the sphere; a function is stored as rows R(r), u'(r)."""
    return np.sum(w_in * r_in**2 * f[0] * g[0])


def radial(energy):
    """Normalized phi and its energy derivative phidot in the sphere."""
    op = np.diag(r_in) @ D @ D + 4 * D
    op += 2 * np.diag(r_in * energy - r_times_v(r_in))
    op[0] = 0
    op[0, -1] = 1                    # fixes the amplitude at the origin
    rhs = np.zeros(NC + 1)
    rhs[0] = 1
    f = np.linalg.solve(op, rhs)
    rhs = -2 * r_in * f
    rhs[0] = 0
    fdot = np.linalg.solve(op, rhs)
    phi, dot = [np.array([r_in * g, 2 * r_in * g + r_in**2 * (D @ g)])
                for g in (f, fdot)]
    norm = np.sqrt(inner(phi, phi))
    phi, dot = phi / norm, dot / norm
    return phi, dot - phi * inner(phi, dot)


def edge(f):
    """u and u' at the sphere radius."""
    return np.array([S * f[0, 0], f[1, 0]])


def local_orbital(phi1, dot1, extra):
    a, b = np.linalg.solve(np.column_stack([edge(phi1), edge(dot1)]), -edge(extra))
    return a, b, a * phi1 + b * dot1 + extra


q_env = [brentq(lambda z: np.sin(z) - z * np.cos(z), n * np.pi, (n + 0.5) * np.pi) / RC
         for n in range(1, N_ENV + 1)]


def ritz(e1, e2=None, with_dot2=False):
    """Eigenvalues of LAPW, optionally with one or two local orbitals."""
    phi1, dot1 = radial(e1)
    match = np.column_stack([edge(phi1), edge(dot1)])
    columns = []
    for q in q_env:
        def envelope(r):
            j = spherical_jn(1, q * r)
            return np.array([j, j + q * r * spherical_jn(1, q * r, derivative=True)])
        j_s, du_s = envelope(S)
        a, b = np.linalg.solve(match, [S * j_s, du_s])
        columns.append(np.hstack([a * phi1 + b * dot1, envelope(r_out)]))
    if e2 is not None:
        phi2, dot2 = radial(e2)
        for extra in ([phi2, dot2] if with_dot2 else [phi2]):
            chi = local_orbital(phi1, dot1, extra)[2]
            columns.append(np.hstack([chi, np.zeros((2, len(r_out)))]))
    basis = np.array(columns)
    rad, du = basis[:, 0].T, basis[:, 1].T
    # QR on the weighted functions avoids squaring the condition number.
    # Weights of this quadrature are positive.
    size = np.sqrt(np.sum(w_all[:, None] * (r_all[:, None] * rad)**2, axis=0))
    rad, du = rad / size, du / size
    tri = np.linalg.qr(np.sqrt(w_all)[:, None] * r_all[:, None] * rad)[1]
    back = np.linalg.inv(tri)
    rad, du = rad @ back, du @ back
    ham = 0.5 * du.T @ (w_all[:, None] * du)
    ham += rad.T @ ((w_all * (1 + r2v_all))[:, None] * rad)
    return np.linalg.eigvalsh((ham + ham.T) / 2)


# ---------- identities behind the local orbital ----------
OFFSET = 0.02
E1, E2 = e_val + OFFSET, e_semi + OFFSET
phi1, dot1 = radial(E1)
phi2, dot2 = radial(E2)
h = 1e-3
difference = (radial(E1 + h)[0] - radial(E1 - h)[0]) / (2 * h)
dot_gap = np.max(np.abs(difference - dot1))
assert dot_gap < 1e-4 * max(1, np.max(np.abs(dot1)))   # O(h^2) difference error
wronskian = edge(phi1)[0] * edge(dot1)[1] - edge(phi1)[1] * edge(dot1)[0]
assert abs(wronskian + 2) < 1e-7
A, B, chi = local_orbital(phi1, dot1, phi2)
s12, sd2 = inner(phi1, phi2), inner(dot1, phi2)
A_formula = (E2 - E1) * sd2 - s12
B_formula = (E1 - E2) * s12
assert abs(A - A_formula) < 1e-7 and abs(B - B_formula) < 1e-7
h_chi = A * E1 * phi1 + B * (E1 * dot1 + phi1) + E2 * phi2
strong = inner(chi, h_chi)
weak = np.sum(w_in * (0.5 * chi[1]**2 + (1 + r_in * r_times_v(r_in)) * chi[0]**2))
assert abs(strong - weak) < 1e-7 * max(1, abs(weak))

# ---------- spectra ----------
targets = np.array([e_semi, e_val])


def errors(levels):
    """Distance of each target from the nearest computed level."""
    return np.array([np.min(np.abs(levels - t)) for t in targets])


floor = np.max(np.abs(ritz(e_val, e_semi)[:2] - targets))
assert floor < 1e-8
runs = {"valence E1": ritz(E1), "semicore E1": ritz(E2), "midpoint E1": ritz((E1 + E2) / 2)}
lo_levels = ritz(E1, E2)
lo_error = lo_levels[:2] - targets
for levels in list(runs.values()) + [lo_levels]:
    assert np.all(levels[:3] > np.array(exact) - 1e-8)     # variational bounds
assert np.max(np.abs(lo_error)) < 0.01
assert np.max(errors(runs["valence E1"])) > 5 * np.max(np.abs(lo_error))
assert np.max(errors(runs["semicore E1"])) > 5 * np.max(np.abs(lo_error))
assert np.max(errors(runs["midpoint E1"])) > np.max(np.abs(lo_error))


# ---------- error orders; averaging over +/- offsets removes odd corrections ----------
def order(error_of, step):
    small, large = [0.5 * (error_of(d) + error_of(-d)) for d in (step, 2 * step)]
    return small, large, np.log2(large / small)


val = order(lambda d: ritz(e_val + d, e_semi)[1] - e_val, 0.1)
semi = order(lambda d: ritz(e_val, e_semi + d)[0] - e_semi, 0.005)
semi2 = order(lambda d: ritz(e_val, e_semi + d, True)[0] - e_semi, 0.05)


def show(label, value, unit="", fmt=".6f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("well charge", CHARGE, "e", ".1f")
show("screening length", SCREEN, "bohr", ".1f")
show("sphere radius S", S, "bohr", ".1f")
show("cell radius Rc", RC, "bohr", ".1f")
show("number of envelopes", N_ENV, "", "d")
for name, e in zip(("semicore", "valence", "third"), exact):
    show(f"reference {name} level", e, "hartree")
show("reference semicore level", e_semi * EV, "eV", ".3f")
show("reference valence level", e_val * EV, "eV", ".3f")
show("semicore weight outside S", outside_fraction(e_semi), "", ".5f")
show("valence weight outside S", outside_fraction(e_val), "", ".5f")
show("E1", E1, "hartree")
show("E2", E2, "hartree")
show("Wronskian phi1 phidot1' - phi1' phidot1", wronskian, "1/(hartree bohr^2)", ".8f")
show("overlap <phi1|phi2>", s12)
show("overlap <phidot1|phi2>", sd2, "1/hartree")
show("A from matching", A)
show("A from overlap formula", A_formula)
show("B from matching", B, "hartree")
show("B from overlap formula", B_formula, "hartree")
show("norm integral of local orbital", inner(chi, chi))
show("energy expectation of local orbital", weak / inner(chi, chi), "hartree")
for name, levels in runs.items():
    print(f"LAPW, {name}, lowest three:", *[f"{v:.6f}" for v in levels[:3]], "hartree")
print("LAPW+LO, lowest three:", *[f"{v:.6f}" for v in lo_levels[:3]], "hartree")
show("LAPW+LO semicore error", lo_error[0] * EV * 1000, "meV", ".5f")
show("LAPW+LO valence error", lo_error[1] * EV * 1000, "meV", ".5f")
show("largest error with both energies on the levels", floor, "hartree", ".1e")
for name, data, step in (("valence, one LO", val, 0.1),
                         ("semicore, one LO", semi, 0.005),
                         ("semicore, two LOs", semi2, 0.05)):
    print(f"{name}: mean error {data[0]:.3e} at offset {step}, "
          f"{data[1]:.3e} at {2 * step} hartree; order {data[2]:.3f}")
assert abs(val[2] - 4) < 0.4
assert abs(semi[2] - 2) < 0.2
assert abs(semi2[2] - 4) < 0.4
print("finished without a failed check")
```

Running it gives:

```
well charge: 6.0 e
screening length: 2.0 bohr
sphere radius S: 2.5 bohr
cell radius Rc: 5.0 bohr
number of envelopes: 9
reference semicore level: -1.361776 hartree
reference valence level: 0.368717 hartree
reference third level: 1.145452 hartree
reference semicore level: -37.056 eV
reference valence level: 10.033 eV
semicore weight outside S: 0.00297
valence weight outside S: 0.66348
E1: 0.388717 hartree
E2: -1.341776 hartree
Wronskian phi1 phidot1' - phi1' phidot1: -2.00000000 1/(hartree bohr^2)
overlap <phi1|phi2>: 0.117139
overlap <phidot1|phi2>: -0.129068 1/hartree
A from matching: 0.106213
A from overlap formula: 0.106213
B from matching: 0.202708 hartree
B from overlap formula: 0.202708 hartree
norm integral of local orbital: 0.989141
energy expectation of local orbital: -1.290996 hartree
LAPW, valence E1, lowest three: 0.368717 1.146834 2.589750 hartree
LAPW, semicore E1, lowest three: -1.361776 0.491856 1.840595 hartree
LAPW, midpoint E1, lowest three: 0.177345 0.487643 1.697206 hartree
LAPW+LO, lowest three: -1.361582 0.368717 1.148649 hartree
LAPW+LO semicore error: 5.27164 meV
LAPW+LO valence error: 0.00002 meV
largest error with both energies on the levels: 1.4e-11 hartree
valence, one LO: mean error 4.512e-07 at offset 0.1, 7.274e-06 at 0.2 hartree; order 4.011
semicore, one LO: mean error 1.137e-05 at offset 0.005, 4.547e-05 at 0.01 hartree; order 2.000
semicore, two LOs: mean error 5.699e-09 at offset 0.05, 8.986e-08 at 0.1 hartree; order 3.979
finished without a failed check
```
